# Why an aluminium chlorination source in quartz is held near 500 °C

An aluminium source that runs too hot can consume the tube that holds it. Hydrogen chloride passed over the hot metal yields two chlorides, AlCl3 and AlCl. The monochloride carries aluminium in a reduced form, and aluminium takes oxygen from silica. A quartz tube downstream of an overheated source then receives a steady supply of reducing agent, and it pays with its own wall.

One remedy is to run the source near 773 K (500 °C), because cooler operation favours the trichloride. That is true, but three questions remain. Why does cooling favour AlCl3, when the bond in AlCl is the stronger one? What does cooling remove, the tendency to attack silica or the means of doing so? And is AlCl3 itself harmless? A model with two chlorides over excess metal answers the first two and shows where the third leaves equilibrium theory.

## Counting the energy

The two chlorides are linked through the metal by

$$2\,\mathrm{Al(s)}+\mathrm{AlCl_3}\rightleftharpoons 3\,\mathrm{AlCl}.$$

Measure all energies from separated atoms at rest. Let $E_c$ be the cohesive energy of the metal per atom, $b_1$ the bond energy of AlCl and $b_3$ the mean bond energy in AlCl3. The left side lies at $-2E_c-3b_3$ and the right side at $-3b_1$, so the reaction energy is

$$\Delta E=2E_c+3b_3-3b_1 .$$

Rough values are $E_c=3.4$ eV, $b_1=5.2$ eV and $b_3=4.4$ eV. Three chlorine atoms gain $3(5.2-4.4)=2.4$ eV by moving from AlCl3 into AlCl. But each of them now needs an aluminium atom of its own, and the two extra atoms must be pulled out of the metal at a cost of $2\times3.4=6.8$ eV. The balance is

$$\Delta E=6.8-2.4=4.4\ \text{eV}.$$

Making monochloride therefore absorbs energy despite its stronger bond. If the cohesive energy were zero and all else were kept, $\Delta E$ would be $-2.4$ eV, and cooling would favour AlCl. The cost of taking the metal apart sets the direction of the temperature trend.

## From energies to pressures

Treat the gases as ideal, with rigid rotation and harmonic vibration. In atomic units, with $\hbar=1$ and Boltzmann's constant $k$ kept, $N$ molecules of atomization energy $D$ in a volume $V$ have the partition function $Z=(qV)^N e^{ND/kT}/N!$. Here $q$ is the partition function of one molecule per unit volume, counted from its ground level. With Stirling's formula for $N!$, the free energy $F=-kT\ln Z$ is

$$F=-ND-NkT\left[\ln\frac{qV}{N}+1\right].$$

In $\partial F/\partial N$ the derivative of $-\ln N$ inside the bracket contributes $+kT$, which cancels the term from the 1. Inserting $N/V=p/kT$ gives the chemical potential

$$\mu=-D+kT\ln\frac{p}{kT\,q},\qquad q=\left(\frac{mkT}{2\pi}\right)^{3/2}z_{\rm rot}\prod_j\frac{1}{1-e^{-\omega_j/kT}} .$$

The classical rotational factors suffice for these heavy molecules. They are $z_{\rm rot}=2IkT/\sigma$ for linear AlCl and $z_{\rm rot}=\sqrt{\pi}\,(2kT)^{3/2}\sqrt{I_aI_bI_c}/\sigma$ for planar AlCl3. The symmetry number $\sigma$ is 1 for AlCl and 6 for AlCl3. The moments of inertia follow from the atomic masses and a rough bond length of 2.1 angstrom in both molecules. Rough vibrational quanta are 0.060 eV for AlCl, and 0.046, 0.026, 0.076 (twice) and 0.019 eV (twice) for AlCl3.

In the metal each atom counts as three oscillators of quantum $\omega=0.024$ eV. The pressure term of the solid is negligible, so

$$\mu_{\rm Al}=-E_c+3kT\ln\left(1-e^{-\omega/kT}\right).$$

Use the subscripts 1 and 3 for AlCl and AlCl3. At equilibrium a small advance of the reaction leaves the free energy unchanged, which requires $3\mu_1=\mu_3+2\mu_{\rm Al}$. Write $\mu_i=\mu_i^\circ+kT\ln(p_i/p^\circ)$ with $p^\circ=1$ Torr and collect the pressures:

$$\ln\frac{K}{p^{\circ2}}=\frac{2\mu_{\rm Al}+\mu_3^\circ-3\mu_1^\circ}{kT},\qquad K=\frac{p_1^3}{p_3}.$$

The numerator is $-\Delta G^\circ=-(\Delta H-T\Delta S)$. Since $d\Delta G^\circ/dT=-\Delta S$,

$$\frac{d\ln K}{dT}=\frac{\Delta S}{kT}+\frac{\Delta G^\circ}{kT^2}=\frac{\Delta H}{kT^2}.$$

The enthalpy $\Delta H$ differs from $\Delta E$ by thermal energy. Translation, rotation and the $pV$ term give $\tfrac72kT$ per AlCl and $4kT$ per AlCl3. A warm oscillator holds about $kT-\omega/2$ above its ground level. There are 3 oscillators in three AlCl, 6 in AlCl3 and 6 in two metal atoms. The terms in $kT$ add up to $10.5+3-4-6-6=-2.5$. The terms in $\omega/2$ give $(-0.180+0.262+0.144)/2=0.11$ eV. Hence

$$\Delta H\approx\Delta E-2.5\,kT+0.11\ \text{eV}.$$

At 773 K, where $kT=0.067$ eV, the full oscillator expressions give 4.34 eV. The thermal terms are far too small to change the sign at any source temperature considered here.

At the same temperature the model gives $\Delta S=4.23$ meV/K with each gas at 1 Torr. It is large because one gas molecule becomes three. Thus $\Delta G^\circ=4.34-773\times0.00423=1.07$ eV, and $\ln(K/p^{\circ2})=-16.1$.

## Sharing out the chlorine

Let $P$ be the partial pressure of HCl at the inlet. Assume that the metal consumes it all and that the carrier gas is so abundant that the reaction hardly changes the total volume. Chlorine conservation then reads $P=p_1+3p_3$. If $x$ is the share of chlorine held in AlCl,

$$p_1=xP,\qquad p_3=\frac{(1-x)P}{3},\qquad \frac{x^3}{1-x}=\frac{K}{3P^2}.$$

The left side of the last equation rises steadily from zero to infinity as $x$ goes from 0 to 1, so there is one solution. To see how it moves with temperature at fixed $P$, take the logarithm and differentiate:

$$\left(\frac3x+\frac1{1-x}\right)\frac{dx}{dT}=\frac{\Delta H}{kT^2}.$$

The bracket equals $(3-2x)/[x(1-x)]$, and so

$$\frac{dx}{dT}=\frac{x(1-x)}{3-2x}\,\frac{\Delta H}{kT^2}>0 .$$

Within this model every step of cooling moves chlorine from AlCl to AlCl3.

Two limits show the strength of the effect. In a cool source $x\ll1$ and $p_3\approx P/3$, which gives

$$p_1\approx\left(\frac{KP}{3}\right)^{1/3}.$$

The monochloride pressure then has an apparent energy of $\Delta H/3=1.45$ eV, one third of the reaction enthalpy because the reaction makes three AlCl. Diluting the HCl lowers $p_1$ as $P^{1/3}$, but it raises the share $x=p_1/P$ as $P^{-2/3}$. In a hot source $x\to1$, and the trichloride is the minor species, with $p_3\approx P^3/K$.

The two pressures are equal when $p_1=p_3=P/4$. Then $K=(P/4)^2$, and setting $\ln(K/p^{\circ2})=-\Delta H/kT+\Delta S/k$ equal to $2\ln(P/4p^\circ)$ gives

$$T_x=\frac{\Delta H}{\Delta S-2k\ln(P/4p^\circ)} .$$

The energy gives the trend its direction; energy, entropy and pressure together place the crossover. A higher HCl pressure moves it up, since crowding favours the side with fewer gas molecules.

## A source with 6 Torr of HCl

Take $P=6$ Torr in 750 Torr of hydrogen, with an HCl flow of 50 sccm, or 0.134 mol/h. At 773 K, $K=e^{-16.08}=1.04\times10^{-7}$ Torr², and the cool limit gives

$$p_1\approx\left(1.04\times10^{-7}\times\frac{6}{3}\right)^{1/3}=5.9\times10^{-3}\ \text{Torr}.$$

Numerical solution of the equation for $x$, with the metal treated as solid at every temperature, gives these values:

| $T$ (K) | AlCl (Torr) | AlCl3 (Torr) | $x$ |
|---|---|---|---|
| 673 | 0.00023 | 2.00 | 0.00004 |
| 773 | 0.0059 | 2.00 | 0.0010 |
| 873 | 0.071 | 1.98 | 0.012 |
| 973 | 0.49 | 1.84 | 0.082 |
| 1073 | 2.1 | 1.29 | 0.36 |
| 1173 | 5.0 | 0.33 | 0.84 |

Between 773 and 1073 K the monochloride pressure rises by a factor of about 360. An apparent energy fixed at 1.45 eV would give about 440. Part of the shortfall comes from the fall of AlCl3 from 2.00 to 1.29 Torr, which multiplies $p_1$ by $(1.29/2.00)^{1/3}=0.86$. Most of the rest comes from the slow decrease of $\Delta H$, from 4.337 eV at 773 K to 4.275 eV at 1073 K; a smaller part comes from rounding 1.446 eV to 1.45 eV.

The crossover formula, with $\Delta H$ and $\Delta S$ held at their 773 K values, gives 1044 K. The full solution gives 1046 K, about 770 °C. At 0.6 and 60 Torr of HCl the full solution gives 954 and 1158 K. A source at 773 K lies well below all three.

## What cooling takes away from the attack

The monochloride can reduce silica by

$$6\,\mathrm{AlCl}+3\,\mathrm{SiO_2}\rightarrow2\,\mathrm{AlCl_3}+2\,\mathrm{Al_2O_3}+3\,\mathrm{Si}.$$

Compare this with the attack by the metal, $4\,\mathrm{Al}+3\,\mathrm{SiO_2}\rightarrow2\,\mathrm{Al_2O_3}+3\,\mathrm{Si}$. The solids other than the metal are the same, so the free energies of the two reactions differ by

$$\Delta G_{\rm gas}-\Delta G_{\rm metal}=2\mu_3-6\mu_1+4\mu_{\rm Al}.$$

The equilibrium condition $3\mu_1-\mu_3=2\mu_{\rm Al}$ makes the right side zero. While the gas is in equilibrium with the metal, it reduces silica with the same driving force as the metal itself, roughly 1.6 eV per aluminium atom, at 773 K as at 1073 K. That figure is a reaction energy. The entropy difference between the solids lowers the free energy of attack to about 1.4 eV at both temperatures.

This equality needs gas, metal and silica at one temperature. If gas from a source at $T_s$ reaches a wall at $T_w$ with its composition unchanged, then $p_1^3/p_3=K(T_s)$, and the driving force per aluminium atom is smaller than that of the metal by $\tfrac12kT_w\ln[K(T_w)/K(T_s)]$. At a 1373 K wall, with the metal counted as solid, this is 1.7 eV for a 773 K source, which cancels the driving force for making solid silicon, and 0.6 eV for a 1073 K source. Attack need not stop there: by $3\,\mathrm{AlCl}+3\,\mathrm{SiO_2}\rightarrow\mathrm{Al_2O_3}+\mathrm{AlCl_3}+3\,\mathrm{SiO(g)}$, tabulated data still let about half of the AlCl from the 773 K source react, at one silica unit each, if this route runs alone. With SiCl4 and SiCl2 also allowed, and still no hydrogen, over 90 % of the AlCl reacts and the loss is about 25 mg/h. Against a much hotter wall, cooling the source therefore weakens the tendency as well, unless hydrogen remakes AlCl there, as discussed at the end.

For silica near the source temperature, cooling leaves the driving force in place and removes most of the AlCl that carries it. An aluminium atom in the solid cannot reach a distant wall, but one in AlCl can. Once the gas has left the metal, and as long as hydrogen does not remake AlCl, the stock of AlCl is finite, and the reaction above consumes half a mole of silica per mole of AlCl. The molar HCl flow $\Phi$ brings an equal flow of chlorine atoms, of which $x\Phi$ leave as AlCl. With $M$ the molar mass of silica, the loss cannot exceed

$$\dot m=\tfrac12\,x\,\Phi M .$$

At 773 K this is $\tfrac12\times0.00099\times0.134\times60$ g/h, or about 4 mg/h. It is 47 mg/h at 873 K and 1.4 g/h at 1073 K, for the same HCl flow. These are ceilings for this one reaction, not predicted rates. If the chlorine left as SiCl4 instead, through $4\,\mathrm{AlCl}+3\,\mathrm{SiO_2}\rightarrow2\,\mathrm{Al_2O_3}+2\,\mathrm{Si}+\mathrm{SiCl_4}$, each AlCl could remove three quarters of a silica unit, and the ceiling would be half as high again.

The ceiling also assumes that the hydrogen stays idle. As the wall consumes AlCl, the reaction $\mathrm{AlCl_3}+\mathrm{H_2}\rightleftharpoons\mathrm{AlCl}+2\,\mathrm{HCl}$ can make more, until the aluminium potential of the gas has fallen by the 1.4 eV driving force. In 750 Torr of hydrogen the model then allows about 50 mg/h at 773 K and about 2 g/h at 1073 K; tabulated data for silica glass give about 130 mg/h at 773 K. The 4 mg/h figure holds only if this reduction is slow at the wall.

Beside the metal the ceiling fails. There the AlCl3 formed at the wall can return to the metal, pick up more aluminium and come back as AlCl. The loss is then set by transport and surface rates. If diffusion of scarce AlCl is the slow step, the loss still follows $p_1$, apart from the weaker temperature dependence of diffusion, and cooling helps there too.

## Is the trichloride harmless?

AlCl3 holds its aluminium fully oxidized and, without the help of hydrogen, cannot reduce silica to silicon as AlCl does. It can, however, exchange chlorine for oxygen:

$$4\,\mathrm{AlCl_3}+3\,\mathrm{SiO_2}\rightleftharpoons2\,\mathrm{Al_2O_3}+3\,\mathrm{SiCl_4}.$$

The energy of this reaction is roughly $-0.6$ eV per aluminium atom. Opposing it is the loss of one gas molecule in four. I computed the gas terms from partition functions of the form above, with rough molecular data for SiCl4, and neglected thermal differences between the solids. Starting from 2 Torr of AlCl3 at 773 K, and leaving out the hydrogen, which raises the share further by forming SiHCl3 and HCl, equilibrium would convert a share of 0.46. For energies of $-0.5$ and $-0.7$ eV the share is 0.12 and 0.82.

The size of this possible loss matters. The source delivers $0.134/3=0.045$ mol/h of AlCl3. Conversion of 0.46 of it, at three quarters of a silica unit each, would remove about 0.9 g/h, far more than the 4 mg/h that the AlCl leaving the source can remove. Near 773 K, equilibrium therefore does not protect quartz from AlCl3. The exchange releases heat, so its share grows on cooling and falls to a few per cent at 1073 K and below 1 % at 1373 K. If a tube near 773 K lasts in this gas, the exchange must be slow. A shielding alumina layer is a weak candidate for the reason: the attack by AlCl makes alumina too, and in the exchange the alumina fills only about two thirds of the volume of the silica glass it replaces. The case for a cool source therefore needs two legs: equilibrium keeps AlCl scarce, and slow kinetics, which this model does not establish, must keep AlCl3 idle, both alone and together with hydrogen.

## Why not cooler still?

The equilibrium share of AlCl keeps falling as the source cools, so this model has no optimum at 773 K. It supplies a reason not to go hotter. Melting supplies another: above roughly 930 K the aluminium is liquid and can spread over its silica container, where the metal attacks directly.

On the cool side the exchange with AlCl3 grows. With tabulated data, corundum as the alumina, no hydrogen, and source and wall at one temperature, the total equilibrium loss of silica is about 1.8 g/h at 673 K, 1.3 to 1.5 g/h at 773 K, 0.5 to 0.6 g/h near 970 K and 1.1 g/h at 1073 K. In 750 Torr of hydrogen, leaving out AlHCl2, it is about 1.8 to 1.9, 1.5 to 1.6, 1.2 to 1.3 and 2.0 to 2.1 g/h at the same temperatures. Gamma alumina lowers these values, at 773 K to about 0.7 g/h without hydrogen and 1.1 g/h with it. In each case the loss at 773 K exceeds that near 970 K, so cooling that far pays only if the exchange is slow. The other limits come from things the model leaves out. The metal must react fast enough to use up the HCl during its passage, and the dimer Al2Cl6 grows as the source cools. Condensation of 2 Torr of AlCl3 begins only near 370 K, so it constrains the heating of the lines rather than the source. How far below the melting point a source can run depends on flow and metal area, which this model does not treat.

## The model beside a real source

The example resembles the aluminium source of a hydride vapour-phase reactor for aluminium nitride, which can work near atmospheric pressure with dilute HCl. The chosen pressure and flow are round values of a plausible size for such a reactor.

The largest numerical uncertainty comes from the energies. Rounding each of them by 0.05 eV in the worst direction shifts $\Delta E$ by $0.05\times(2+3+3)=0.4$ eV. The share $x$ at 773 K then lies anywhere from 0.0001 to 0.007, and the crossover moves by about 100 K either way. The direction of the trend survives, since 0.4 eV is small beside 4.4 eV.

Other neglected effects matter less, with two exceptions at 773 K, the dichloride and the hydride AlHCl2:

- Residual HCl, in equilibrium with the metal, AlCl and hydrogen, is about $10^{-4}$ Torr at 773 K and 0.02 Torr at 1173 K in the model, and two to three times as much with tabulated data, so the assumption of full consumption is sound at equilibrium.
- The dimer Al2Cl6, from a rough dimerization enthalpy of $-1.3$ eV and entropy of $-1.5$ meV/K at 1 bar, reaches 0.04 Torr beside 2 Torr of AlCl3 at 773 K. It grows quickly on cooling: at 673 K it reaches about 0.3 Torr, which lowers AlCl3 from the tabulated 2.00 to about 1.3 Torr and AlCl by about 13 %.
- The dichloride AlCl2, from $\mathrm{Al}+2\,\mathrm{AlCl_3}\rightleftharpoons3\,\mathrm{AlCl_2}$, depends strongly on its poorly known second bond energy. Values from 3.2 to 3.6 eV give $6\times10^{-6}$ to $3\times10^{-3}$ Torr. The upper value is nearly half the AlCl pressure. At 1073 K the range is 0.003 to 0.2 Torr, so cooling suppresses this species as well.
- The hydride AlHCl2 forms in the hydrogen carrier through $2\,\mathrm{Al}+4\,\mathrm{AlCl_3}+3\,\mathrm{H_2}\rightleftharpoons6\,\mathrm{AlHCl_2}$. Quantum-chemical estimates of its enthalpy of formation, about $-3.5$ to $-3.7$ eV, give, with tabulated data for the other species, about 0.005 to 0.1 Torr at 773 K, as much as the AlCl pressure or more, and 0.035 to 0.3 Torr at 1073 K. Each molecule carries a third of an aluminium atom beyond the trichloride, which adds about 2 to 35 mg/h to the silica ceiling at 773 K. Cooling from 1073 to 773 K suppresses this carrier only by a factor of about 3 to 7, so the total reducing supply falls by less than the AlCl pressure does.
- Melting, with a rough heat of 0.11 eV per atom, makes the metal slightly more stable above its melting point and moves the 6 Torr crossover from 1046 to 1053 K. It lowers the tabulated AlCl pressures at 973, 1073 and 1173 K to 0.47, 1.9 and 4.6 Torr, the factor of 360 to about 320, and the 1073 K ceiling to 1.3 g/h.

Real sources may also fail to bring all the gas into equilibrium with the metal. If half the gas stream, carrier and HCl alike, bypassed it, the AlCl output would be halved before any later reaction, a small change beside the factor of 360. An error in the metal temperature matters too: near 773 K, a metal 10 K hotter than intended raises $p_1$ by about a third.

At equilibrium, a cool source does little to protect a hot wall further on: with tabulated data, a 1373 K wall in hydrogen could lose about 1.8 g/h behind a 773 K source and 2.8 g/h behind a 1073 K source. How closely a real wall approaches these values depends on rates that this model does not treat. In hydrogen, AlCl3 can be reduced without any metal:

$$\mathrm{AlCl_3}+\mathrm{H_2}\rightleftharpoons\mathrm{AlCl}+2\,\mathrm{HCl}.$$

Let $s$ be the AlCl pressure formed. With no other source of HCl, its pressure is $2s$, and equilibrium requires $4s^3=K_{\rm H}(p_3-s)(p_{\rm H_2}-s)$, where $K_{\rm H}$ follows from the chemical potentials as before, with rough bond energies of 4.5 eV for H2 and 4.4 eV for HCl. At 1373 K, 2.00 Torr of AlCl3 in 750 Torr of hydrogen would yield 0.66 Torr of AlCl, about a hundred times what the source emits at 773 K. Rounding each bond energy by 0.05 eV in the worst direction moves this value between 0.3 and 1.4 Torr. Added HCl pushes this reaction back at a given temperature. The source setting keeps AlCl scarce in the gas that leaves the source; a hot quartz wall in hydrogen has to be judged by its own temperature and gas.
